# The Freidlin–Wentzell action and the quasi-potential

## Premises and claims

**The process.** A state $x\in\mathbb R^n$ obeys the Itô equation

$$dx=b(x)\,dt+\sqrt{2\varepsilon}\,\sigma(x)\,dW,\qquad D=\sigma\sigma^{\mathsf T},$$

where the components of $W$ are independent Wiener processes of variance $t$. The drift $b$ and the matrix $\sigma$ are Lipschitz and independent of $t$ and $\varepsilon$, and $D$ is uniformly positive definite. Reflecting walls confine the motion to a bounded region; the least-action and uphill paths used below are assumed to stay off them. Detailed balance is not assumed.

**The geometry.** The flow $\dot x=b$ has a linearly stable fixed point $a$ with basin $\Omega$. A separatrix $\Gamma$ divides $\Omega$ from the neighbouring basin. Every trajectory on $\Gamma$ runs into one hyperbolic saddle $s$, which has a single unstable direction with growth rate $\lambda$. The mean time to reach $\Gamma$ from $a$ is $\tau$.

**The claims.** As $\varepsilon\to0$, a path $\varphi$ of duration $t_f$ has the exponential weight $e^{-S/\varepsilon}$, with the action

$$S[\varphi]=\int_0^{t_f}L(\varphi,\dot\varphi)\,dt,\qquad L(x,w)=\tfrac14(w-b)\cdot D^{-1}(w-b).\tag{1}$$

The quasi-potential is the least action needed to reach $x$ from $a$ in any time:

$$V(x)=\inf\{S[\varphi]:\ \varphi(0)=a,\ \varphi(t_f)=x,\ t_f>0\}.\tag{2}$$

Where it is differentiable it obeys

$$b\cdot\nabla V+\nabla V\cdot D\nabla V=0,\tag{3}$$

and for any fixed unit of time $t_0$,

$$\lim_{\varepsilon\to0}\varepsilon\ln(\tau/t_0)=\Delta V\equiv V(s).\tag{4}$$

Suppose further that $b=-D\nabla U+l$ with $l\cdot\nabla U=0$, where $U$ is continuously differentiable and has no critical point in $\Omega$ or on $\Gamma$ other than $a$ and $s$. Let $\Omega_s$ be the part of $\Omega$ where $U<U(s)$. Then in $\Omega_s$ and at $s$ the quasi-potential and the exit path are given by

$$V=U-U(a),\qquad \dot\varphi=D\nabla U+l.\tag{5}$$

For $D$ equal to the unit matrix these read $S=\tfrac14\int|\dot\varphi-b|^2dt$, $b\cdot\nabla V+|\nabla V|^2=0$ and $\dot\varphi=\nabla U+l$.

**What the condition on $U$ does.** It excludes the choice of a constant $U$ with $l=b$, which fits every drift. Along the flow $\dot x=b$ we have $\dot U=-\nabla U\cdot D\nabla U$, so $U$ is least in $\Omega$ at $a$ and least on $\Gamma$ at $s$. Along the uphill flow in (5), $\dot U=+\nabla U\cdot D\nabla U$. Followed backwards from a point of $\Omega_s$, an uphill path lowers $U$ and cannot reach $\Gamma$; by LaSalle's invariance principle it tends to $a$. Uphill paths from $a$ therefore fill $\Omega_s$.

## Route A: weighing paths

**A1. Where the factor 1/4 comes from.** Cut time into steps $\Delta t$. In the Itô scheme the increment $\Delta x_k$ from $x_k$ is Gaussian, with mean $b(x_k)\Delta t$ and covariance $2\varepsilon D(x_k)\Delta t$. The Wiener increments are independent, so the density of the whole chain is the product

$$\prod_k\det\big(4\pi\varepsilon D(x_k)\Delta t\big)^{-1/2}\exp\Big[-\frac{\Delta t}{\varepsilon}L\Big(x_k,\frac{\Delta x_k}{\Delta t}\Big)\Big].$$

The 1/4 in $L$ is the 1/2 of the Gaussian exponent times the 1/2 from inverting the covariance. The exponents add up to a Riemann sum for $-S/\varepsilon$. At fixed $\Delta t$, $\varepsilon$ times the logarithm of the determinants tends to zero, and Laplace's method gives for a set $A$ of paths

$$\varepsilon\ln P(A)\to-\inf_A S.\tag{6}$$

The Freidlin–Wentzell theorem carries (6) over to continuous time under our premises on $b$ and $\sigma$. It holds on finite time intervals, uniformly in the starting point, as a lower bound for open sets and an upper bound for closed sets. This establishes (1).

**A2. How a minimum over paths becomes a local equation.** A straight segment of length $r$, crossed at unit speed, costs an action of order $r$, so $V$ is continuous. Split a path to $x$ into a last step, of velocity $w$ and duration $\Delta t$, and all that precedes it. Because the duration in (2) is free, the earlier part costs at best $V(x-w\Delta t)$. Hence

$$V(x)=\min_w\big[V(x-w\Delta t)+L(x,w)\Delta t\big]+o(\Delta t).$$

Where $V$ is differentiable this gives $\min_w[L-w\cdot\nabla V]=0$. For any vector $p$, completing the square gives

$$L-w\cdot p=\tfrac14(w-b-2Dp)\cdot D^{-1}(w-b-2Dp)-b\cdot p-p\cdot Dp.\tag{7}$$

With $p=\nabla V$ the minimum lies at $w=b+2D\nabla V$, and setting its value to zero gives (3).

**A3. Why $U$ is the quasi-potential.** Put $p=\nabla U$ in (7). The last two terms add up to $-l\cdot\nabla U=0$, and $b+2D\nabla U=D\nabla U+l$. Integration along any path from $a$ to $x$ gives

$$S=U(x)-U(a)+\tfrac14\int m\cdot D^{-1}m\,dt,\qquad m=\dot\varphi-D\nabla U-l.\tag{8}$$

The integral is non-negative, so $V\ge U-U(a)$. It vanishes on the uphill path, which joins $a$ to any point of $\Omega_s$. That path leaves $a$ as $t\to-\infty$, but replacing its beginning by a short straight segment gives a path of finite duration at an arbitrarily small extra cost. The infimum is therefore $U-U(a)$, and continuity extends this to $s$. This proves (5).

**A4. Why the exit path differs from relaxation run backwards.** The reversed relaxation path has $\dot\varphi=-b=D\nabla U-l$, so $m=-2l$. By (8) it costs $\Delta V+\int l\cdot D^{-1}l\,dt$. The exit path reverses the gradient part of the drift and keeps the sign of $l$. For example, take a plane with unit $D$ and $l=\omega(-\partial_2U,\partial_1U)$, with $\omega$ constant. Then $|l|^2=\omega^2|\nabla U|^2$, the barrier $U(s)-U(a)$ is independent of $\omega$, and the reversed path costs $1+\omega^2$ times as much.

**A5. From a probability to a time: the upper bound.** Fix $\eta>0$. From any point of $\Omega$ a path can follow the drift towards $a$, after a small push away from $\Gamma$ if needed, then climb to $s$ and step across $\Gamma$. This can be done at an action below $\Delta V+\eta$, within a time $t_1$ independent of the starting point and of $\varepsilon$. By (6), for small $\varepsilon$ each interval $t_1$ contains an exit with probability at least $q=e^{-(\Delta V+2\eta)/\varepsilon}$. By the Markov property, the chance of surviving $j$ intervals is at most $(1-q)^j$. Summing over $j\ge0$ gives

$$\tau\le t_1e^{(\Delta V+2\eta)/\varepsilon}.$$

**A6. The lower bound.** Following the drift costs nothing, and every point of $\Gamma$ drifts to $s$, so $\Delta V$ is the least value of $V$ on $\Gamma$. Draw two small concentric spheres about $a$ and a thin layer along $\Gamma$. An attempt starts on the outer sphere; it fails on touching the inner sphere and succeeds on reaching the layer. An exit requires a success. If the spheres and the layer are small enough, continuity of $V$ makes every successful path cost at least $\Delta V-\eta$.

Since (6) covers finite times, long attempts need a separate bound. The drift carries every point outside the layer to the inner sphere within a bounded time. A path that lingers pays a fixed positive action in each such period, so beyond some fixed duration it costs more than $\Delta V$. An attempt therefore succeeds with probability at most $e^{-(\Delta V-2\eta)/\varepsilon}$, and the mean number of attempts is at least the inverse of this. As $\varepsilon\to0$ an attempt follows the drift between the spheres with probability tending to one, so its mean duration exceeds some fixed $t_2>0$. Thus

$$\tau\ge t_2e^{(\Delta V-2\eta)/\varepsilon}.$$

Take $\varepsilon\ln(\tau/t_0)$ in both bounds, let $\varepsilon\to0$ and then $\eta\to0$. The result is (4).

## Route B: expanding the Fokker–Planck equation

**B1. Which terms survive.** With repeated indices summed, the probability density obeys

$$\partial_t\rho=-\nabla\cdot J,\qquad J_i=b_i\rho-\varepsilon\,\partial_j(D_{ij}\rho).$$

Take $b$ and $D$ smooth and assume $\rho=Ce^{-\Phi/\varepsilon}$, with smooth $\Phi$ and smooth positive $C$. Apart from a normalising constant, $C$ is taken to be independent of $\varepsilon$ at leading order. Each derivative of the exponential brings a factor $1/\varepsilon$. At order $1/\varepsilon$ the left side is $-\rho\,\partial_t\Phi/\varepsilon$ and the right side is $\rho\,(b\cdot\nabla\Phi+\nabla\Phi\cdot D\nabla\Phi)/\varepsilon$. Derivatives of $b$, $D$ and $C$ first enter at order one. Hence

$$\partial_t\Phi+H(x,\nabla\Phi)=0,\qquad H(x,p)=b\cdot p+p\cdot Dp.\tag{9}$$

**B2. Where the action is hidden.** Equation (9) is a Hamilton–Jacobi equation. With $p=\nabla\Phi$ its characteristics are

$$\dot x=\partial_pH=b+2Dp,\qquad \dot p=-\partial_xH.\tag{10}$$

Along them $\dot\Phi=p\cdot\dot x-H=p\cdot Dp$. The first of (10) gives $p=\tfrac12D^{-1}(\dot x-b)$, so $\dot\Phi=L(x,\dot x)$ with the $L$ of (1).

Along any other curve, of velocity $w$, we have $\dot\Phi=p\cdot w-H(x,p)$. This is a concave function of $p$ whose maximum is $L(x,w)$. The increase of $\Phi$ along a path is therefore at most the action of that path, with equality on characteristics. For a density released from a point, $\Phi(x,t)$ is thus the least action from that point to $x$ in time $t$, which recovers the weight $e^{-S/\varepsilon}$.

**B3. Which stationary solution is meant.** For the stationary density, (9) becomes $H(x,\nabla\Phi)=0$, which has the form (3). A constant also solves this equation, so a condition is needed: we require a non-degenerate minimum at $a$, with $\Phi(a)=0$ and Hessian $K$.

Let $B$ be the Jacobian of $b$ at $a$, and $\xi=x-a$. To second order in $\xi$, with $D$ taken at $a$, the equation $H=0$ gives

$$KB+B^{\mathsf T}K+2KDK=0,\qquad\text{so}\qquad B+2DK=-K^{-1}B^{\mathsf T}K.$$

The characteristics near $a$ obey $\dot\xi=(B+2DK)\xi$. The eigenvalues of this matrix are those of $-B$ and have positive real parts, so the characteristics leave $a$. By B2, at every point they reach, $\Phi$ equals the action along them and no other path from $a$ costs less. There $\Phi=V$, and (3) follows.

**B4. Why that solution is unique.** Linearised about $(x,p)=(a,0)$, equations (10) read

$$\dot\xi=B\xi+2Dp,\qquad \dot p=-B^{\mathsf T}p.$$

They have $n$ decaying and $n$ growing modes. By the unstable-manifold theorem, the trajectories leaving this point form a unique $n$-dimensional manifold, and B3 places the graph $p=\nabla\Phi$ on it.

Now $H(x,\nabla U)=l\cdot\nabla U=0$. If $U$ is smooth with a non-degenerate minimum at $a$, B3 places the graph $p=\nabla U$ on the same manifold. The two gradients agree near $a$, and hence along all characteristics leaving $a$. These obey $\dot x=b+2D\nabla U=D\nabla U+l$ and fill $\Omega_s$, which gives (5).

**B5. How a stationary density yields a time.** The mean exit time $T(x)$ from $x$ obeys the backward equation

$$b\cdot\nabla T+\varepsilon D_{ij}\partial_i\partial_jT=-1,$$

with $T=0$ on $\Gamma$ and $T(a)=\tau$. Multiply by the stationary $\rho$. Since $\nabla\cdot J=0$, the left side becomes $\nabla\cdot(\varepsilon\rho D\nabla T+TJ)$. Integrate over $\Omega$. The term $TJ$ vanishes on $\Gamma$, and at a reflecting wall neither $J$ nor $D\nabla T$ has a normal component. With $z$ the distance from $\Gamma$ into $\Omega$ and $D_{zz}$ the normal element of $D$,

$$\int_\Omega\rho\,dx=\varepsilon\int_\Gamma\rho\,D_{zz}\,\partial_zT\,dA.\tag{11}$$

**B6. The slope at the separatrix.** Suppose that $\tau\to\infty$ as $\varepsilon\to0$, and divide the backward equation by $\tau$. Away from $\Gamma$ it reduces to $b\cdot\nabla(T/\tau)=0$. All trajectories in $\Omega$ end at $a$, so $T$ has the plateau value $\tau$ and falls to zero in a layer along $\Gamma$.

By (3), $V$ does not increase along the flow, so it is least on $\Gamma$ at $s$. We assume that the characteristics from $a$ extend to $s$ and that this minimum is non-degenerate. The surface integral in (11) then concentrates at $s$, where the normal drift is $\lambda z$. The layer equation and its solution are

$$\varepsilon D_{zz}\,\partial_z^2T+\lambda z\,\partial_zT=0,\qquad T=\tau\,\mathrm{erf}\Big(z\sqrt{\frac{\lambda}{2\varepsilon D_{zz}}}\Big).$$

The slope at $z=0$ is $\tau\sqrt{2\lambda/(\pi\varepsilon D_{zz})}$, and (11) gives, to leading order,

$$\tau=\sqrt{\frac{\pi}{2\varepsilon\lambda D_{zz}(s)}}\;\frac{\int_\Omega\rho\,dx}{\int_\Gamma\rho\,dA}.\tag{12}$$

By Laplace's method the numerator is proportional to $C(a)\,\varepsilon^{n/2}$ and the denominator to $C(s)\,\varepsilon^{(n-1)/2}e^{-\Delta V/\varepsilon}$. The powers of $\varepsilon$ in (12) cancel, leaving a constant times $e^{\Delta V/\varepsilon}$. This gives (4) and agrees with the supposition $\tau\to\infty$.

## What each route assumes

**Both routes** use Gaussian white noise, a positive definite $D$, time-independent coefficients and the stated geometry of $a$, $\Gamma$ and $s$. Both take $\varepsilon\to0$ with $b$ and $D$ fixed. The decomposition of $b$ enters (5) and is not needed for (1) to (4).

**Route A** uses Lipschitz coefficients, the Freidlin–Wentzell theorem on finite intervals and the Markov property. It assumes no form for the density. It needs continuity of $V$ for (4), differentiability of $V$ at the point concerned for (3), and one continuous derivative of $U$ for (5). It leaves the prefactor of $\tau$ undetermined, because a constant or a power of $\varepsilon$ drops out of $\varepsilon\ln(\tau/t_0)$.

**Route B** uses smooth coefficients and takes the form $Ce^{-\Phi/\varepsilon}$ as a premise. It needs a smooth, single-valued $\Phi$ that the characteristics carry from $a$ to $s$, non-degenerate minima at $a$ and along $\Gamma$, and the plateau-and-layer form of $T$. It uses no probability measure on paths. From these stronger premises it also gives the prefactor, through (12), once $C$ is known.

## Bistable CO oxidation on a small facet

**Where $\varepsilon$ and $D$ come from.** Model a facet of a contact metal such as Pt as $N$ equivalent, well-mixed sites exposed to the process gases CO and O₂. Adsorbed CO and O are assumed to react at once, so at most one of them is present. Let $x$ be the CO coverage minus the O coverage, which the reaction itself leaves unchanged. The vacant fraction is $f=1-|x|$ and the CO coverage is $u=\max(x,0)$.

Three events change $Nx$:

- CO adsorption, by $+1$ at the rate $Nk_af$;
- CO desorption, by $-1$ at the rate $Nk_du$;
- dissociative O₂ adsorption, by $-2$ at the rate $Nk_of^2$.

The Langevin model is defined as the Itô equation with the same mean and variance of $dx$ per unit time:

$$\varepsilon=\frac1N,\qquad b=k_af-k_du-2k_of^2,\qquad D=\tfrac12\big(k_af+k_du+4k_of^2\big).$$

We assume $k_a$ = 120 s⁻¹, $k_d$ = 4 s⁻¹ and $k_o$ = 100 s⁻¹. Reflecting walls at $x=1$ and at an assumed $x$ = −0.9 keep $D$ positive. All numbers below belong to this model and are not properties of platinum.

**The two states.** For $x<0$ the drift vanishes at $f=k_a/2k_o$, which is the stable O-rich state at $x$ = −0.400. For $x>0$ it vanishes where $2k_of^2-(k_a+k_d)f+k_d=0$. The roots are the unstable point $s$ at $x$ = 0.414 and the stable CO-rich state at $x$ = 0.966.

**Why the drift alone does not rank them.** In one dimension $l\,U'=0$ forces $l=0$. Thus $U'=-b/D$, the exit path is $\dot\varphi=-b$, and

$$\Delta V=-\int_a^s\frac{b}{D}\,dx.$$

The kinks of $b$ and $D$ at $x=0$ leave them Lipschitz and $U'$ continuous, so Route A covers both states. The barrier is 0.197 from the CO-rich state and 0.140 from the O-rich state. By (4), the CO-rich state is the longer-lived one at large $N$.

The integral $-\int_a^sb\,dx$, without the weight $1/D$, is 5.60 s⁻¹ from the CO-rich state and 28.1 s⁻¹ from the O-rich state. It ranks them in the opposite order, so the dependence of the noise on coverage decides the ranking here.

**A direct check of the exit time.** Let $a$ be the CO-rich state, in whose basin the coefficients are smooth. The condition $J=0$ gives $\rho\propto e^{-U/\varepsilon}/D$, so $C\propto1/D$. With $U''(a)=|b'(a)|/D(a)$ and $\lambda=b'(s)$, equation (12) becomes

$$\tau_B=\pi\sqrt{\frac{D(s)}{D(a)\,\lambda\,|b'(a)|}}\;e^{N\Delta V},\tag{13}$$

with a prefactor of 0.142 s. The backward equation can also be integrated at finite $N$. Written as $(T'e^{-NU})'=-Ne^{-NU}/D$, with $T'(1)=0$ and $T(s)=0$, it gives

$$\tau=N\int_s^a dx\,e^{NU(x)}\int_x^1\frac{e^{-NU(y)}}{D(y)}\,dy.\tag{14}$$

| $N$ | $\tau$ from (14), in s | $\tau/\tau_B$ | $N^{-1}\ln(k_o\tau)$ |
|---|---|---|---|
| 50 | 2390 | 0.876 | 0.248 |
| 100 | 4.92 × 10⁷ | 0.942 | 0.223 |
| 200 | 1.86 × 10¹⁶ | 0.966 | 0.210 |

As $N$ grows, the ratio moves towards one and the last column falls towards $\Delta V$ = 0.197. By (13), the leading offset in that column is the logarithm of the prefactor, measured in units of $1/k_o$, divided by $N$. The prefactor cancels in a difference: the slope of $\ln\tau$ against $N$ between the last two rows is 0.198, within one percent of the quasi-potential barrier.